# Why strong anharmonicity does not guarantee thermalisation: the Toda chain

Suppose the thermal design of a chip rests on this argument: the atomic bonds are strongly anharmonic, so lattice waves scatter one another, so any directed flow of vibrational energy soon decays and heat diffuses. If the flow instead persists, no finite lattice conductivity exists, and a temperature gradient cannot be computed from Fourier's law. The last step, from scattering to decay, can fail at any strength of anharmonicity. Anharmonicity lets harmonic modes exchange energy; it does not by itself erase the memory of how the energy was distributed. One solvable chain suffices to show this.

## The model and what thermalisation means

Take \(N>3\) classical atoms of equal mass \(m\) on a ring of fixed length. Bond \(n\) joins atoms \(n\) and \(n+1\), has extension \(r_n\), and stores the Toda energy

\[
V(r)=\frac{k}{b^2}\left(e^{-br}+br-1\right).
\]

I measure extension in \(1/b\), time in \(\sqrt{m/k}\), momentum in \(\sqrt{km}/b\) and energy in \(k/b^2\). Then \(V=e^{-r}+r-1\), and velocity equals momentum \(p_n\). The ring is held at \(\sum_n r_n=0\), with total momentum \(P=\sum_n p_n=0\).

The force on atom \(n\) is \(V'(r_n)-V'(r_{n-1})\), with \(V'(r)=1-e^{-r}\). Hence

\[
\dot r_n=p_{n+1}-p_n,\qquad \dot p_n=e^{-r_{n-1}}-e^{-r_n}.
\]

The stiffness \(V''=e^{-r}\) changes by a factor \(e\) when \(r\) changes by one, so motion with \(|r|\sim1\) is far from harmonic.

Thermalisation here means that long-time averages approach those of the ensemble fixed by energy, momentum and length alone, for almost every initial state. A state that is already thermal stays thermal in any Hamiltonian system, and energy may spread among harmonic modes without this condition being met.

## The Lax pair

Define \(A_n=e^{-r_n/2}\). Its rate of change is

\[
\dot A_n=-\tfrac12A_n\dot r_n=\tfrac12A_n(p_n-p_{n+1}).
\]

Build two \(N\times N\) matrices, with indices taken around the ring, so that both have corner entries:

\[
L_{nn}=p_n,\quad L_{n,n+1}=L_{n+1,n}=A_n,
\]
\[
B_{n,n+1}=-\tfrac12A_n,\quad B_{n+1,n}=+\tfrac12A_n.
\]

All other entries vanish. \(L\) is symmetric and \(B\) antisymmetric, which makes \([B,L]=BL-LB\) symmetric. Three kinds of entry need checking.

On the diagonal,

\[
(BL)_{nn}=-\tfrac12A_n^2+\tfrac12A_{n-1}^2,\qquad
(LB)_{nn}=\tfrac12A_n^2-\tfrac12A_{n-1}^2 .
\]

The difference is \(A_{n-1}^2-A_n^2=e^{-r_{n-1}}-e^{-r_n}=\dot p_n\).

Between neighbours,

\[
[B,L]_{n,n+1}=-\tfrac12A_np_{n+1}+\tfrac12p_nA_n=\dot A_n .
\]

Between second neighbours, \(BL\) and \(LB\) both contribute \(-\tfrac12A_nA_{n+1}\), which cancels. For \(N=4\) two paths around the ring join such atoms, and each cancels separately. Therefore

\[
\dot L=[B,L].
\]

This is the equation of motion itself, with no expansion in amplitude.

To see what it conserves, let \(U\) solve \(\dot U=BU\) with \(U(0)=1\). Each bond energy is non-negative and their sum cannot exceed the total energy, so the \(A_n\) stay bounded and \(U\) exists at all times. Since \(B^T=-B\),

\[
\frac{d}{dt}(U^TU)=U^T(B^T+B)U=0,
\]

so \(U\) is orthogonal. Next,

\[
\frac{d}{dt}(U^TLU)=U^T\left(-BL+[B,L]+LB\right)U=0 .
\]

Hence \(L(t)=U\,L(0)\,U^T\). The matrix is only rotated, and its \(N\) eigenvalues are constant at every amplitude.

Numerical integration of a 16-atom ring over 20 time units shows the same. At energies per atom of 0.01, 1 and 100, the eigenvalues drift by at most \(2\times10^{-12}\) of the largest eigenvalue magnitude. On that scale the largest change of any atom's momentum is 0.23, 1.5 and 1.3 respectively.

## What the eigenvalues mean

**An open chain.** Remove the closing bond and keep the pure repulsion \(e^{-r}\). The same Lax equation holds with the corner entries zero. The atoms fly apart, every \(A_n\) tends to zero, and \(L\) becomes diagonal with the final momenta on it. The eigenvalues at the start are therefore the momenta at the end. For four atoms with momenta \((1.2,0.3,-0.4,-1.1)\) and extensions \((0.5,0.2,0.7)\), the initial eigenvalues are \(-1.694,-0.644,0.567,1.771\). Integration gives the same four final momenta. However violent the collisions, the final momenta follow from diagonalising one matrix built from the initial state.

**Small amplitude on the ring.** At rest \(L\) has eigenvalues \(2\cos\kappa\), with eigenvectors \(e^{i\kappa n}/\sqrt N\) and \(\kappa=2\pi j/N\). The waves \(\pm\kappa\) are degenerate. To first order the perturbation has \(p_n\) on the diagonal and \(-r_n/2\) between neighbours. Its diagonal elements in this pair vanish because \(\sum p_n=\sum r_n=0\). With \(K=2\kappa\), the coupling is

\[
\frac1N\sum_n e^{-iKn}\left(p_n-r_ne^{-iK/2}\right)
=\frac{p_K-r_Ke^{-iK/2}}{N},
\]

where \(p_K=\sum_n e^{-iKn}p_n\), and likewise for \(r_K\). The pair splits by twice the modulus of this number.

For \(0<K<\pi\), a right-moving harmonic wave has displacement \(q_n\propto e^{i(Kn-\omega t)}\) with \(\omega=2\sin(K/2)\). It obeys \(p_K=-i\omega q_K\) and \(r_K=(e^{iK}-1)q_K=i\omega e^{iK/2}q_K\), so \(p_K=-r_Ke^{-iK/2}\). A left-moving wave has the opposite sign and makes the coupling vanish. The splitting thus measures the amplitude of the wave travelling one way. Values \(K>\pi\) are equivalent to negative wavevectors and measure left-movers.

Write \(K=2\pi l/N\) with index \(0<l<N\), so that \(l>N/2\) labels left-movers; for even \(N\) the mode \(l=N/2\) is a standing wave with no direction. The periodic matrix gives the modes of even index in this manner. Reversing the sign of \(A_N\) in both \(L\) and \(B\) leaves the Lax equation true and gives those of odd index. In the harmonic limit the conserved spectrum therefore carries the separate energies of right- and left-moving modes. At large amplitude those energies are no longer conserved one by one, but the eigenvalues that replace them are.

## The obstacle to equilibrium

Traces of powers of \(L\) are conserved too. The first is \(P\). The second is

\[
\mathrm{Tr}\,L^2=\sum_n p_n^2+2\sum_n e^{-r_n}=2(H+N),
\]

where \(H\) is the total energy and \(\sum r_n=0\) was used. The third is new. A closed path of three steps either stays on one atom or crosses a bond, returns, and stays once at either end. The stay can fall at three places in the cycle, so

\[
Q\equiv\mathrm{Tr}\,L^3=\sum_np_n^3+3\sum_n(p_n+p_{n+1})e^{-r_n}.
\]

This quantity contains the heat current. Give atom \(n\) its kinetic energy and half the energy of each adjacent bond. Differentiation gives

\[
\dot e_n=p_n(V'_n-V'_{n-1})+\tfrac12V'_n(p_{n+1}-p_n)+\tfrac12V'_{n-1}(p_n-p_{n-1}).
\]

Collecting terms yields \(\dot e_n=j_{n-1}-j_n\) with \(j_n=-\tfrac12(p_n+p_{n+1})V'_n\). Insert \(V'_n=1-e^{-r_n}\) and sum. The constant part vanishes at \(P=0\), leaving

\[
J=\sum_nj_n=\tfrac12\sum_n(p_n+p_{n+1})e^{-r_n},\qquad Q=\sum_np_n^3+6J .
\]

Reversing all momenta leaves the thermal ensemble at \(P=0\) unchanged, but reverses both \(\sum p_n^3\) and \(J\). Their thermal averages are zero. If \(Q\neq0\) initially, the two time averages cannot both be zero, because their combination is fixed at \(Q\). Such a state never thermalises.

There are further traces. At a random state of a six-atom ring, the six trace gradients are linearly independent, and their mutual Poisson brackets vanish to rounding error. This illustrates the integrable structure; the argument above needs \(Q\) alone.

## Heat flow near equilibrium

A large system drawn from equilibrium has a small \(Q\) per atom, so one might hope that ordinary conduction returns. It does not. Let angle brackets denote the canonical average at temperature \(\theta=k_BTb^2/k\), with length fixed and \(P=0\). Write \(J=cQ+J'\) with \(c=\langle JQ\rangle/\langle Q^2\rangle\), so that \(\langle J'Q\rangle=0\). As \(Q\) is constant and the ensemble stationary, cross terms in \(\langle J(t)J(0)\rangle\) vanish. The long-time average of \(\langle J'(t)J'(0)\rangle\) equals the mean square of the time-averaged \(J'\), which is non-negative. Thus

\[
\overline{\langle J(t)J(0)\rangle}\ \ge\ \frac{\langle JQ\rangle^2}{\langle Q^2\rangle}.
\]

The averages can be evaluated. The momenta are Gaussian with covariance \(C_{mn}=\theta(\delta_{mn}-1/N)\), whose rows sum to zero.

- For Gaussian variables \(\langle p_m^3p_n\rangle=3C_{mm}C_{mn}\). Summing over \(m\) gives zero, so \(\langle J\sum p^3\rangle=0\) and \(\langle JQ\rangle=6\langle J^2\rangle\).
- Likewise \(\langle p_m^3p_n^3\rangle=9C_{mm}C_{nn}C_{mn}+6C_{mn}^3\). The first term sums to zero and the second gives \(\langle(\sum p^3)^2\rangle=6\theta^3(N-1)(N-2)/N\).
- Bonds are statistically equivalent, so \(\langle V'_nV'_m\rangle\) has one value \(d\) for \(n=m\) and another, \(f\), otherwise. The sums \(s_n=p_n+p_{n+1}\) total zero, so \(f\) enters only through \(d-f\), and \(\langle J^2\rangle=\tfrac14(d-f)\sum\langle s_n^2\rangle\), with \(\langle s_n^2\rangle=2\theta(1-2/N)\).
- Integration by parts along \(r_n-r_m\), which preserves the length, gives \(\langle(V'_n-V'_m)^2\rangle=2\theta g\) with \(g=\langle e^{-r}\rangle\). The left side is \(2(d-f)\), so \(d-f=\theta g\) and \(\langle J^2\rangle=\tfrac12(N-2)\theta^2g\).

Dividing the bound by \(\langle J^2\rangle\),

\[
\frac{\overline{\langle J(t)J(0)\rangle}}{\langle J^2\rangle}\ \ge\ \frac{36\langle J^2\rangle}{36\langle J^2\rangle+\langle(\sum p^3)^2\rangle}
=\frac{3g}{3g+\theta(N-1)/N}\ \ge\ \frac{3}{3+\theta}.
\]

The last step uses \(g\ge e^{-\langle r\rangle}=1\), by convexity. The last bound does not depend on \(N\). The time integral of the current correlation, which sets the conductivity in linear response, therefore grows without limit. At \(\theta=0.65\) at least 82% of the correlation survives.

## A strongly anharmonic example

Choose rough values in the regime of lead, the soft heavy metal of older solder joints: \(m=207.2\) u, top longitudinal frequency \(f=2\) THz, \(b=40\ \mathrm{nm^{-1}}\), spacing \(a=0.35\) nm. The top harmonic angular frequency is \(2\sqrt{k/m}=2\pi f\), so \(k=m(\pi f)^2=13.6\) N/m. The time unit is 0.159 ps and the energy unit \(k/b^2=53.0\) meV. I set the energy per atom to \(k_B\times400\ \mathrm K=34.5\) meV, or \(34.5/53.0=0.65\) units. This energy represents 400 K only roughly. A 16-atom Toda ring in thermal equilibrium, with fixed length and zero total momentum, has this mean energy at about 440 K, partly because the two constraints remove degrees of freedom and partly because the bonds are anharmonic.

Three kinds of 16-atom ring are compared, 32 chains of each, at this same energy per atom. The first is the Toda ring. The second keeps the Toda bonds but alternates the masses between \(2m/3\) and \(4m/3\), preserving the mean. The third has equal masses and Morse bonds \(V=\tfrac92(1-u)^2\), \(u=e^{-r/3}\). The Toda slope \(1-u^3\) minus the Morse slope \(3u(1-u)\) is \((1-u)^3\), so the two energies first differ at fourth order in \(r\). All kinds start from the same random patterns, which are purely right-moving waves of the uniform harmonic chain, rescaled to the common energy. "Late" means the average over the second half of a 382 ps run; uncertainties are standard errors over chains.

| Ring | Initial current per bond (meV/ps) | Late current per bond (meV/ps) |
|---|---:|---:|
| Toda | 170 | 143 ± 6 |
| Alternating masses | 180 | 1.5 ± 1.8 |
| Morse | 163 | 75 ± 8 |

The Toda bonds have an rms extension of 0.019 nm, or \(br=0.76\). At plus and minus this extension the stiffness is 0.47 and 2.13 times its rest value. Yet 84% of the current remains, and right-movers still hold 91% of the running-mode energy, against one half in equilibrium. Conservation of \(Q\) forbids a complete decay to equilibrium: per atom, the initial \(Q\) is 2.96, and the late averages are 0.38 for the \(p^3\) part and 2.58 for \(6J\). It fixes the sum of the two parts; their shares are a result of the run.

With alternating masses the late current is zero within its uncertainty, although the bonds are unchanged. Strong anharmonicity is thus compatible with either outcome. Decay in a short ring does not by itself establish Fourier's law: in chains that conserve momentum, the conductivity commonly grows with length. The change of mass also alters the harmonic waves, so this comparison does not apportion the decay between linear reflection and anharmonic exchange.

The Morse ring is the less expected case. Its Lax eigenvalues change by 0.31 rms, against \(2\times10^{-4}\) of integration error for Toda, so the constraint is broken. Nevertheless 46% of the current remains in the late window. I conjecture that it is still decaying, slowed by the closeness of the two potentials; one window cannot establish this.

## Beside real lead

The chosen \(b\) is plausible as a rough value. Along the chain \(\omega\propto e^{-br/2}\), and in isotropic expansion the volume strain is three times the bond strain, so the Grüneisen parameter of this motion is \(ba/6=2.3\). In a face-centred cubic crystal with the same nearest-neighbour bonds, the tension in stretched bonds also stiffens motion across them, and the average over modes is about 1.9. The range expected for lead is roughly 2 to 3. Quantum effects are small: \(hf/k_BT=0.24\), and the heat capacity of the top mode is 0.5% below classical. Transverse motion, if equally stiff, stretches a bond by about 6% of the longitudinal rms extension. That mean stretch is small, but transverse motion opens scattering channels whose effect was not computed. The result is also sensitive to the exact Toda form, which real bonds have no reason to follow: the Morse replacement, with a quartic constant 0.78 times as large, lowers the surviving current from 84% to 46% in this run. In lead, moreover, electrons carry most of the heat. A rough resistivity of 0.3 µΩ m at 400 K implies about 33 W/(m K) by the Wiedemann–Franz law, a channel absent here. The persistent current is a property of the model and no prediction for solder.

A large Grüneisen parameter alone therefore does not prove that a heat current decays quickly. Nor does a lasting current prove that single phonons live long, since harmonic modes may exchange energy while the current persists. The decay of the current depends also on the detailed forces, masses and geometry, and has to be computed or measured for the lattice concerned. The numerical output follows.

## Computed results

```
Lax equation, symbolic ring of 5 atoms: all entries agree
Largest normalised Poisson bracket, ring of 6: 1.1e-16
Smallest singular value of trace gradients: 1.84e-02
Open chain, initial extensions r: [0.5 0.2 0.7]
Open chain, initial momenta: [ 1.2  0.3 -0.4 -1.1]
Open chain, initial Lax eigenvalues: [-1.69431 -0.64368  0.56666  1.77132]
Open chain, final momenta:           [-1.69431 -0.64368  0.56666  1.77132]
Energy/atom   0.01 k/b^2: relative eigenvalue drift 1.1e-13, momentum change 0.23
Energy/atom   1.00 k/b^2: relative eigenvalue drift 2.3e-13, momentum change 1.52
Energy/atom 100.00 k/b^2: relative eigenvalue drift 1.6e-12, momentum change 1.29
Inputs (rough): mass 207.2 u, top frequency 2.0 THz, b 40 /nm
Inputs: spacing 0.35 nm, temperature 400 K, atoms 16
Spring constant: 13.58 N/m
Implied Grueneisen parameter b*a/6: 2.33
Time unit: 0.1592 ps; energy unit: 52.99 meV
Energy per atom k_B*T: 34.47 meV = 0.651 k/b^2
Run length: 382 ps; chains of each kind: 32
Largest relative energy error of the long run: 9.5e-05
Toda: current per bond, start 169.91, late 143.02 +- 5.80 meV/ps; kept 0.842
alternating-mass: current per bond, start 180.46, late 1.48 +- 1.81 meV/ps; kept 0.008
Morse: current per bond, start 163.15, late 75.12 +- 8.45 meV/ps; kept 0.460
Toda: late right-moving share of mode energy 0.908 (equilibrium 1/2)
Morse: late right-moving share of mode energy 0.675 (equilibrium 1/2)
Toda, per atom, reduced units: initial Tr L^3 2.9575
Toda, late averages: p^3 part 0.3801, 6J part 2.5775
Toda: rms change of Lax eigenvalues over the run 1.90e-04
Morse: rms change of Lax eigenvalues over the run 3.07e-01
Toda chain 1, lowest and highest eigenvalue: start -2.3015, 3.4008; end -2.3012, 3.4011
Morse chain 1, lowest and highest eigenvalue: start -2.3058, 3.4120; end -2.4861, 3.5398
Toda: rms bond extension 0.0189 nm, b*r = 0.755
Stiffness factor at +rms and -rms extension: 0.470, 2.128
Quartic constant, Morse over Toda: 0.7778
Quantum: h*f_top/(k_B*T) 0.240; heat capacity of the top mode / k_B 0.9952
Transverse motion: bond stretch / longitudinal rms 0.058
Electrons: resistivity (rough) 0.3 uohm m gives 33 W/(m K)
```
